# Chlorine fine structure and the atomisation energy of silicon tetrachloride

## Problem

The lowest term of the chlorine atom, $^2P$, is split by spin-orbit coupling into two levels, $J=3/2$ and $J=1/2$. The level $J=3/2$ is the lower one, and the splitting is

$$
\Delta = E(J{=}1/2)-E(J{=}3/2) = 882\ \mathrm{cm^{-1}} .
$$

The atomisation energy $D$ of silicon tetrachloride is the energy at 0 K of the reaction

$$
\mathrm{SiCl_4 \to Si + 4\,Cl},
$$

with all species in the gas phase and in their lowest levels. It is counted positive when energy must be supplied:

$$
D = E(\mathrm{Si}) + 4E(\mathrm{Cl}) - E(\mathrm{SiCl_4}) .
$$

Suppose that $D$ has been computed with a Hamiltonian that contains no spin-orbit coupling. It may be non-relativistic, or it may include the spin-independent ("scalar") relativistic terms. Show that the fine structure of the four chlorine atoms lowers this computed value by about 14.1 kJ/mol. Then estimate the size of three omitted effects: the fine structure of silicon, the spin-orbit coupling between chlorine lone pairs and antibonding orbitals in the molecule, and thermal population of the upper atomic levels.

## First estimate by scaling

Without spin-orbit coupling the six states of the $^2P$ term share one energy $E_0$. Spin-orbit coupling splits them, and if it moves some states up and others down, $E_0$ lies between the two levels. The true ground level is then below $E_0$ by some fraction $f$ of the splitting, with $0<f<1$.

If nothing more is known, the midpoint $f=1/2$ is a reasonable guess. The molecule has no unpaired electrons, so its own shift is provisionally set to zero. With four atoms,

$$
|\delta D| \approx 4\cdot\tfrac12\Delta = 2\times 882\ \mathrm{cm^{-1}} = 1764\ \mathrm{cm^{-1}} .
$$

One $\mathrm{cm^{-1}}$ per molecule corresponds to $N_A h c\times(1\ \mathrm{cm^{-1}}) = 0.0119627$ kJ/mol, so the estimate is about 21 kJ/mol. It gives the sign and, unless $f$ is close to zero, the order of magnitude, and it shows that the effect grows in proportion to the number of chlorine atoms. The fraction $f$ and the zero for the molecule remain to be derived.

## Solution

### What has to be corrected

Let $\delta E$ be the change of a species' ground-state energy when spin-orbit coupling is switched on. From the definition of $D$,

$$
\delta D = \delta E(\mathrm{Si}) + 4\,\delta E(\mathrm{Cl}) - \delta E(\mathrm{SiCl_4}) .
$$

A lowered atom lowers $D$, because the products of atomisation are then easier to reach. A lowered molecule raises $D$. The chlorine contribution is $4\,\delta E(\mathrm{Cl})$.

### Levels of one p electron

For an electron in a p shell, spin-orbit coupling is written

$$
h = \zeta\,\mathbf l\cdot\mathbf s ,\qquad \zeta>0 ,
$$

with angular momenta in units of $\hbar$. Since $\mathbf j=\mathbf l+\mathbf s$, squaring gives $\mathbf j^2=\mathbf l^2+\mathbf s^2+2\,\mathbf l\cdot\mathbf s$. With $l=1$ and $s=1/2$,

$$
\mathbf l\cdot\mathbf s=\tfrac12\left[j(j+1)-2-\tfrac34\right].
$$

For $j=3/2$ this is $\tfrac12(\tfrac{15}{4}-\tfrac{11}{4})=\tfrac12$. For $j=1/2$ it is $\tfrac12(\tfrac34-\tfrac{11}{4})=-1$. The orbital energies are therefore

$$
\varepsilon_{3/2}=+\tfrac12\zeta\ \ (\text{four states}),\qquad
\varepsilon_{1/2}=-\zeta\ \ (\text{two states}).
$$

### Five electrons: one hole in a filled shell

The valence shell of chlorine is $3p^5$. A filled p shell has the spin-orbit energy

$$
4\cdot\tfrac12\zeta+2\cdot(-\zeta)=0 .
$$

Taking one electron out of an orbital with energy $\varepsilon_j$ leaves the energy $0-\varepsilon_j$. The filled shell has total angular momentum zero, so what remains after removing an electron with quantum number $j$ has $J=j$. Hence

$$
E(J{=}3/2)=E_0-\tfrac12\zeta\ \ (\text{four states}),\qquad
E(J{=}1/2)=E_0+\zeta\ \ (\text{two states}).
$$

The hole reverses the order of the levels, which is why $J=3/2$ lies lowest in chlorine.

Electron repulsion does not disturb this result at the present level. There are six ways to place one hole in six spin-orbitals, and the $^2P$ term has $(2L+1)(2S+1)=3\cdot2=6$ states. The configuration thus contains this one term, and repulsion gives all six states the same energy, which is included in $E_0$. Mixing with other configurations is neglected; this is first-order theory within the term.

### Position of the ground level

The splitting fixes $\zeta$:

$$
\Delta=\zeta-\left(-\tfrac12\zeta\right)=\tfrac32\zeta,
\qquad
\zeta=\tfrac23\Delta=588\ \mathrm{cm^{-1}} .
$$

The ground level is therefore shifted by

$$
\delta E(\mathrm{Cl})=-\tfrac12\zeta=-\tfrac13\Delta=-294\ \mathrm{cm^{-1}} ,
$$

and the upper level lies at $+588\ \mathrm{cm^{-1}}$. The same fraction follows from the numbers of states in the two levels. The shifts of the six states add up to $4(-\tfrac12\zeta)+2\zeta=0$, so $E_0$ is the degeneracy-weighted mean of the levels. Measured from $J=3/2$, this mean is

$$
\frac{4\cdot0+2\cdot\Delta}{6}=\frac{\Delta}{3}.
$$

A spin-orbit-free calculation aims at $E_0$, whatever other errors it makes. To first order in the coupling, the real atom in its ground level is lower by $\Delta/3$.

### The molecule has no first-order shift

The ground state of SiCl₄ is a closed-shell singlet. The spin-orbit operator is a sum of terms, each containing one component $s_k$ of one electron's spin, multiplied by an operator that acts on positions and momenta. Rotate all spins, and the spins alone, by $180^\circ$ about an axis perpendicular to $k$. This changes $s_k$ into $-s_k$. A singlet is unchanged by any rotation of the spins. The expectation value of each term must therefore equal its own negative, so it is zero:

$$
\delta E(\mathrm{SiCl_4})=0\quad\text{to first order.}
$$

The argument uses the singlet character of the state and does not require a single determinant. It would not apply to a radical, whose unpaired spin may give a first-order shift of its own.

### Result

The chlorine contribution is

$$
\delta D_{\mathrm{Cl}}=4\left(-\tfrac13\Delta\right)
=-4\times294\ \mathrm{cm^{-1}}=-1176\ \mathrm{cm^{-1}},
$$

$$
\delta D_{\mathrm{Cl}}=-1176\times0.0119627\ \mathrm{kJ/mol}=-14.07\ \mathrm{kJ/mol}.
$$

This is the stated lowering of about 14.1 kJ/mol, or 3.517 kJ/mol per atom. The correction must not be added to a computed value that already contains it, either through a spin-orbit Hamiltonian or through tabulated atomic corrections.

## Comparison with the estimate

The estimate gave $2\Delta$ and the solution gives $\tfrac43\Delta$, so the estimate is too large by a factor of $3/2$. The midpoint gives both levels equal weight, whereas the lower level has four states and the upper has two. The mean is pulled towards the more numerous states, and the ground level lies closer to it.

For any term with two levels whose mean stays fixed, the fraction is

$$
f=\frac{g_{\mathrm{upper}}}{g_{\mathrm{lower}}+g_{\mathrm{upper}}},
$$

where $g$ is the number of states in a level. A single p electron with the same splitting has the two-state level lowest, so $f=4/6=2/3$. Four such atoms would lower $D$ by 28.14 kJ/mol, twice the chlorine value. The midpoint guess lies between the two cases, and the order of the levels decides on which side of it the answer falls.

## Size of the omitted effects

### Silicon

The silicon atom has a $^3P$ ground term with $L=S=1$ and levels $J=0,1,2$, of which $J=0$ is lowest. Within the term the coupling is $A\,\mathbf L\cdot\mathbf S$, with

$$
\mathbf L\cdot\mathbf S=\tfrac12[J(J+1)-4]=-2,\ -1,\ +1
\quad\text{for }J=0,1,2 .
$$

The weighted sum is $1(-2)+3(-1)+5(+1)=0$, so the mean is again unshifted. The ground level lies $2A$ below it, and the whole term spans $3A$. The fraction is $2/3$. With a span of roughly $220\ \mathrm{cm^{-1}}$, the shift is about $147\ \mathrm{cm^{-1}}$, or 1.8 kJ/mol. Silicon and chlorine together lower $D$ by about 15.8 kJ/mol. The 14.1 kJ/mol is therefore the chlorine part and not the whole atomic correction.

### Second-order coupling in the molecule

Spin-orbit coupling can still lower the molecule in second order, by mixing occupied with empty orbitals. A small model of one Si–Cl bond gives the size. Chlorine has two lone-pair orbitals, $p_x$ and $p_y$, at energy zero. Its $p_z$ orbital combines with one silicon hybrid $h_{\mathrm{Si}}$ into a filled bonding orbital and an empty antibonding orbital

$$
\sigma^*=\sqrt w\,p_z-\sqrt{1-w}\,h_{\mathrm{Si}}
$$

at energy $G$. Six electrons, without mutual repulsion, fill the lone pairs and the bonding orbital. Spin-orbit coupling acts in the chlorine p shell.

The part of $\sigma^*$ that feels the coupling is $\sqrt w\,p_z$. The operator $\mathbf l\cdot\mathbf s$ takes $p_z$ entirely into $p_x$ and $p_y$, because every component of $\mathbf l$ has zero expectation value in $p_z$ and $l_z p_z=0$. The squared matrix elements with all lone-pair spin-orbitals therefore add up to $w\zeta^2\langle(\mathbf l\cdot\mathbf s)^2\rangle$. The eigenvalues $\tfrac12$ and $-1$ both satisfy

$$
(\mathbf l\cdot\mathbf s)^2=\tfrac12-\tfrac12\,\mathbf l\cdot\mathbf s ,
$$

and $\langle\mathbf l\cdot\mathbf s\rangle=0$ in $p_z$, so the average is $\tfrac12$. The two spin states of $\sigma^*$ double it to 1. The bonding orbital also has $p_z$ character, but it does not couple to $\sigma^*$, again because $\langle\mathbf l\cdot\mathbf s\rangle=0$ in $p_z$. Second-order perturbation theory then gives

$$
E^{(2)}=-\frac{w\,\zeta^2}{G}.
$$

Take the round values $w=0.5$ and $G=8$ eV, with $\zeta=0.0729$ eV:

$$
E^{(2)}=-\frac{0.5\times(0.0729\ \mathrm{eV})^2}{8\ \mathrm{eV}}=-0.332\ \mathrm{meV}.
$$

Numerical diagonalisation of the model, with the bonding level placed at $-3$ eV, gives $-0.331$ meV. Four independent bonds lower the molecule by 0.13 kJ/mol and so raise $D$ by that amount. This is about one per cent of the chlorine correction. The choice $w=0.5$ describes an evenly shared bond. The Si–Cl bond is polar: its filled bonding orbital lies mostly on chlorine, which leaves less chlorine character in $\sigma^*$. A realistic $w$ is therefore below one half, and at the same $G$ the model shift is smaller than 0.13 kJ/mol. The model also leaves out electron repulsion, inner shells and coupling between bonds, so the figure indicates only the rough size of the coupling between chlorine lone pairs and antibonding orbitals. It is not a prediction of the whole second-order shift of SiCl₄, to which other pairs of filled and empty orbitals also contribute.

The ratio of the second-order shift to the first-order atomic shift $\zeta/2$ is $2w\zeta/G$. At fixed $w$ and $G$ it grows in proportion to $\zeta$. With heavier atoms, whose $\zeta$ is larger, the neglect of coupling in the molecule becomes less safe.

### Room temperature

At temperature $T$ some chlorine atoms are in the upper level. With $x=\Delta/kT$, where $k$ is the Boltzmann constant, the fraction in $J=1/2$ and the mean electronic energy above $J=3/2$ are

$$
p=\frac{2e^{-x}}{4+2e^{-x}},\qquad u=p\,\Delta .
$$

At 298.15 K, $p$ is 0.70 % and $u=6.21\ \mathrm{cm^{-1}}$. For four atoms this is 0.30 kJ/mol. If the computed atomisation enthalpy contains no electronic thermal energy for the atoms, the net chlorine lowering at this temperature is $14.07-0.30=13.77$ kJ/mol.

Silicon has a larger thermal offset. Eight of its nine states lie above the lowest level, and at room temperature all of them are within about $kT$ of it. In the term model above the levels lie at $0$, $A$ and $3A$, with 1, 3 and 5 states and $A\approx73\ \mathrm{cm^{-1}}$. At 298.15 K, where $kT$ is about $207\ \mathrm{cm^{-1}}$, their mean energy above $J=0$ is about $111\ \mathrm{cm^{-1}}$, or 1.3 kJ/mol. Under the same condition on the computed enthalpy, the silicon lowering therefore shrinks from 1.8 kJ/mol at 0 K to about 0.4 kJ/mol.

Two limits show how the chlorine offset behaves. As $T\to0$, $u\to0$ and the full correction remains. When $kT\gg\Delta$, all six states are equally populated, $p\to1/3$ and $u\to\Delta/3$. The mean energy of the atoms then returns to $E_0$, and the net correction to the enthalpy disappears.

## Consequence for silicon deposition

Silicon tetrachloride serves as a silicon source in epitaxy, at temperatures of roughly 1400 K. The overall reaction may be written

$$
\mathrm{SiCl_4+2H_2\to Si(s)+4HCl}.
$$

The formation enthalpy of SiCl₄ at 0 K follows from the atomisation energy and the formation enthalpies of the gaseous atoms:

$$
\Delta_fH(\mathrm{SiCl_4})=\Delta_fH(\mathrm{Si,g})+4\,\Delta_fH(\mathrm{Cl,g})-D .
$$

If the chlorine correction is forgotten, $D$ is too large and this formation enthalpy is too negative by 14.07 kJ/mol. Let the data for HCl be correct, and hold all entropies and thermal increments fixed. The reaction enthalpy is then too high by the same amount, and the computed equilibrium constant is too small by the factor

$$
\exp\!\left(\frac{|\delta D_{\mathrm{Cl}}|}{RT}\right)=3.35\quad\text{at }1400\ \mathrm K ,
$$

where $R$ is the gas constant. If the silicon correction is forgotten too, the exponent grows in the ratio $15.8/14.07$, and the factor becomes $3.35^{\,15.8/14.07}\approx3.9$.

The chlorine error cancels if the formation enthalpy of HCl comes from an equally uncorrected atomisation energy. Each HCl is then too negative by 3.517 kJ/mol, and four of them balance the chlorine part of the error in one SiCl₄. A forgotten silicon correction is not cancelled in this way. If the reaction energy is computed directly from the molecules and solid silicon, no free atom enters and neither atomic correction is needed.

The factor 3.35 concerns the equilibrium constant. A flow reactor need not reach equilibrium, and its gas can contain other chlorosilanes, so the factor cannot be read as an error in the growth rate. That error would need a model of transport and surface kinetics. The atomic correction of 14.1 kJ/mol does not depend on the reactor.
